# Minimum fine-structure splitting of a quantum-dot exciton under uniaxial stress: a program that tests the result

```python
"""Minimum fine-structure splitting of a bright exciton under uniaxial stress.

Result under test: for H(p) = common*p*1 + [[D/2, C], [C, -D/2]],
D = D0 + a*p (diagonal difference), C = C0 + b*p (real coupling),
the smallest gap over all stresses p is
    S_min = 2*|a*C0 - b*D0| / sqrt(a^2 + 4*b^2)
at  p_star = -(a*D0 + 4*b*C0) / (a^2 + 4*b^2),
and it vanishes only if a*C0 = b*D0 (slopes not both zero).
Energies in micro-eV, stresses in MPa, slopes in micro-eV/MPa.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)
COMMON = -20.0  # rough common shift of both levels, micro-eV/MPa


def hamiltonian(p, D0, C0, a, b):
    D, C = D0 + a * p, C0 + b * p
    return COMMON * p * np.eye(2) + np.array([[D / 2, C], [C, -D / 2]])


def top_gap(matrix):
    levels = np.linalg.eigvalsh(matrix)
    return levels[-1] - levels[-2]


def gap(p, *dot):
    return top_gap(hamiltonian(p, *dot))


def formula(D0, C0, a, b):
    g2 = a**2 + 4 * b**2
    return -(a * D0 + 4 * b * C0) / g2, 2 * abs(a * C0 - b * D0) / np.sqrt(g2)


def search(function, low, high):
    found = minimize_scalar(function, bounds=(low, high), method="bounded",
                            options={"xatol": 1e-8})
    return found.x, found.fun


def upper_double_angle(p, *dot):
    """Twice the angle of the upper eigenvector (free of its sign)."""
    x, y = np.linalg.eigh(hamiltonian(p, *dot))[1][:, 1]
    return np.arctan2(2 * x * y, x * x - y * y)


# Time reversal makes the coupling real; a field along the growth axis
# adds an imaginary part.
i_sigma_y = np.array([[0, 1], [-1, 0]])
flip = np.kron(i_sigma_y, i_sigma_y)  # electron spin x hole pseudospin
plus, minus = np.eye(4)[1], np.eye(4)[2]  # the two bright pair states
linear = np.column_stack([(plus - minus) / np.sqrt(2),
                          1j * (plus + minus) / np.sqrt(2)])
for _ in range(20):
    A = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
    A = A + A.conj().T
    symmetric = (A + flip @ A.conj() @ flip.T) / 2
    block = linear.conj().T @ symmetric @ linear
    assert np.max(np.abs(block.imag)) < 1e-12
    assert abs(block[0, 1].real) > 1e-6
electron_field = np.kron(np.diag([0.5, -0.5]), np.eye(2))
field_block = linear.conj().T @ electron_field @ linear
assert np.max(np.abs(field_block.real)) < 1e-12
assert abs(abs(field_block[0, 1]) - 0.5) < 1e-12

# Symbolic vanishing condition from the characteristic polynomial.
sD, sC, sa, sb, sp_, sE = sp.symbols("D0 C0 a b p E", real=True)
half, off = (sD + sa * sp_) / 2, sC + sb * sp_
char = sp.Matrix([[half - sE, off], [off, -half - sE]]).det()
gap_squared = sp.expand(sp.discriminant(sp.expand(char), sE))
disc = sp.discriminant(gap_squared, sp_)
assert sp.expand(disc + 16 * (sa * sC - sb * sD)**2) == 0

# Numerical minimum of the diagonalised gap for random dots.
for _ in range(40):
    D0, C0 = rng.uniform(-50, 50, 2)
    direction, size = rng.uniform(0, 2 * np.pi), rng.uniform(0.1, 0.5)
    dot = (D0, C0, size * np.cos(direction), size * np.sin(direction) / 2)
    p_num, s_num = search(lambda p: gap(p, *dot), -2000, 2000)
    p_for, s_for = formula(*dot)
    assert abs(s_num - s_for) < 1e-5
    assert abs(p_num - p_for) < 1e-2
    # limited stress range: dense scan against the clipped optimum
    scan = min(gap(p, *dot) for p in np.linspace(-60, 60, 601))
    assert abs(scan - gap(np.clip(p_for, -60, 60), *dot)) < 0.02

# Worked example.
D0, C0, a, b = -24.0, 5.0, 0.30, 0.02
dot = (D0, C0, a, b)
slope = np.hypot(a, 2 * b)
p_star, s_min = formula(*dot)
p_num, s_num = search(lambda p: gap(p, *dot), -100, 100)
assert abs(s_num - s_min) < 1e-6 and abs(p_num - p_star) < 1e-2
s_weak = min(gap(p, *dot) for p in np.linspace(-50, 50, 1001))
assert abs(s_weak - gap(50.0, *dot)) < 1e-9

# Polarisation angles.
two_theta_inf = upper_double_angle(1e8, *dot)
for p in (-80.0, 0.0, 40.0, 95.0):
    turn = upper_double_angle(p, *dot) - two_theta_inf
    assert abs(gap(p, *dot) * abs(np.sin(turn)) - s_min) < 1e-4
path = p_star + s_min / slope * np.tan(np.linspace(-1.5707, 1.5707, 2001))
angles = np.unwrap([upper_double_angle(p, *dot) for p in path]) / 2
total_turn = np.degrees(abs(angles[-1] - angles[0]))
assert abs(total_turn - 90) < 0.05
theta_0 = np.degrees(upper_double_angle(0.0, *dot)) / 2
theta_star = np.degrees(upper_double_angle(p_star, *dot)) / 2
theta_inf = np.degrees(two_theta_inf) / 2
assert abs(abs(theta_star - theta_inf) - 45) < 1e-3

# Three splittings are enough.
h = 50.0
s3 = [gap(p, *dot) for p in (0.0, h, 2 * h)]
q0, q1, q2 = np.square(s3)
curv = (q0 - 2 * q1 + q2) / (2 * h**2)
lin = (-3 * q0 + 4 * q1 - q2) / (2 * h)
p_three, s_three = -lin / (2 * curv), np.sqrt(q0 - lin**2 / (4 * curv))
p_direct, s_direct = search(lambda p: gap(p, *dot), 0, 100)
assert abs(s_three - s_direct) < 1e-6 and abs(p_three - p_direct) < 1e-2

# A dot that meets the vanishing condition: the levels cross.
C0_zero = b * D0 / a
tuned = (D0, C0_zero, a, b)
p_cross, s_cross = search(lambda p: gap(p, *tuned), -100, 100)
assert s_cross < 1e-5
before = np.linalg.eigh(hamiltonian(p_cross - 5, *tuned))[1][:, 1]
after = np.linalg.eigh(hamiltonian(p_cross + 5, *tuned))[1][:, 1]
assert abs(before @ after) < 1e-6

# Second stress axis.
a2, b2 = 0.05, 0.10
det = a * b2 - a2 * b
p_two = (a2 * C0 - b2 * D0) / det
q_two = (b * D0 - a * C0) / det
s_two = gap(p_two, D0 + a2 * q_two, C0 + b2 * q_two, a, b)
assert s_two < 1e-9
parallel = min(gap(p, D0 + 0.5 * a * q, C0 + 0.5 * b * q, a, b)
               for p in np.linspace(-100, 100, 101)
               for q in np.linspace(-100, 100, 101))
assert s_min - 1e-9 < parallel < s_min + 0.02

# Neglected effects, from rough typical inputs.
micro = 1e-6 * const.e
g_electron, B_nuclear = 0.5, 0.030  # dimensionless, tesla
mu_B = const.physical_constants["Bohr magneton"][0]
eps = g_electron * mu_B * B_nuclear / micro
s_field = search(lambda p: top_gap(hamiltonian(p, *dot)
                                   + eps * field_block), -100, 100)[1]
assert abs(s_field - np.hypot(s_min, eps)) < 1e-6
floor = search(lambda p: top_gap(hamiltonian(p, *tuned)
                                 + eps * field_block), -100, 100)[1]
assert abs(floor - eps) < 1e-6

D2, C2 = 1e-4, 1e-4  # curvature of D and C, micro-eV/MPa^2
p_curv, s_curv = search(lambda p: gap(p, D0 + D2 * p * p,
                                      C0 + C2 * p * p, a, b), -100, 100)
normal = np.array([D0 + a * p_star, 2 * (C0 + b * p_star)]) / s_min
first_order = normal @ np.array([D2, 2 * C2]) * p_star**2
# the next order, mainly from the shift of the optimum stress, is here
# near ten per cent of the first
assert abs(s_curv - s_min - first_order) < 0.2 * abs(first_order)

dark_gap, mixing = 200.0, 5.0  # micro-eV


def four_level(p):
    H = np.zeros((4, 4))
    H[:2, :2] = hamiltonian(p, *dot)
    H[2:, 2:] = np.diag([COMMON * p - dark_gap + 0.5,
                         COMMON * p - dark_gap - 0.5])
    H[0, 2] = H[2, 0] = H[1, 2] = H[2, 1] = mixing
    return H


s_dark = search(lambda p: top_gap(four_level(p)), -100, 100)[1]
s_dark_pert = formula(D0, C0 + mixing**2 / dark_gap, a, b)[1]
assert abs(s_dark - s_dark_pert) < 0.02

lifetime = 1e-9  # s
linewidth = const.hbar / lifetime / micro
stress_error = linewidth / slope
assert abs(gap(p_cross + stress_error, *tuned) - linewidth) < 1e-4
thermal = const.k * 4.0 / micro
young = 120e3  # MPa, rough, GaAs along [110]

print("INPUTS")
print(f"D0 = {D0:.1f} ueV, C0 = {C0:.1f} ueV")
print(f"a = {a:.2f} ueV/MPa, b = {b:.2f} ueV/MPa")
print(f"common shift slope = {COMMON:.0f} ueV/MPa")
print("MINIMUM")
print(f"slope length sqrt(a^2+4b^2) = {slope:.4f} ueV/MPa")
print(f"splitting at zero stress = {gap(0.0, *dot):.2f} ueV")
print(f"p_star formula = {p_star:.2f} MPa, search = {p_num:.2f} MPa")
print(f"S_min formula = {s_min:.3f} ueV, search = {s_num:.3f} ueV")
print(f"S_min = {s_min / 1000:.5f} meV")
print(f"D at p_star = {D0 + a * p_star:.3f} ueV")
print(f"C at p_star = {C0 + b * p_star:.3f} ueV")
print(f"best splitting within +-50 MPa = {s_weak:.2f} ueV")
print("POLARISATION OF UPPER LEVEL")
print(f"theta at p=0: {theta_0:.2f} deg")
print(f"theta at p_star: {theta_star:.2f} deg")
print(f"theta at large tension: {theta_inf:.2f} deg")
print(f"total turn over the scanned path: {total_turn:.2f} deg")
print("THREE SPLITTINGS")
print("S at 0, 50, 100 MPa = " + ", ".join(f"{s:.3f}" for s in s3) + " ueV")
print(f"recovered p_star = {p_three:.2f} MPa, S_min = {s_three:.3f} ueV")
print("DOT WITH A TRUE ZERO")
print(f"required C0 = {C0_zero:.2f} ueV, crossing at {p_cross:.2f} MPa")
print("SECOND STRESS AXIS")
print(f"a2 = {a2:.2f} ueV/MPa, b2 = {b2:.2f} ueV/MPa")
print(f"determinant = {det:.4f} (ueV/MPa)^2")
print(f"p = {p_two:.2f} MPa, q = {q_two:.2f} MPa")
print(f"splitting there is below 1e-9 ueV: {s_two < 1e-9}")
print(f"best with a parallel second axis = {parallel:.3f} ueV")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"growth-axis nuclear field {B_nuclear * 1e3:.0f} mT, g = {g_electron:.1f}")
print(f"nuclear splitting eps = {eps:.3f} ueV")
print(f"S_min with nuclear field = {s_field:.3f} ueV")
print(f"floor of the true-zero dot = {floor:.3f} ueV")
print(f"curvatures D2 = {D2:.0e}, C2 = {C2:.0e} ueV/MPa^2")
print(f"S_min change by curvature = {s_curv - s_min:+.3f} ueV")
print(f"first-order estimate = {first_order:+.3f} ueV")
print(f"p_star with curvature = {p_curv:.2f} MPa")
print(f"dark gap {dark_gap:.0f} ueV, mixing {mixing:.0f} ueV")
print(f"S_min change by dark states = {s_dark - s_min:+.3f} ueV")
print(f"perturbative estimate = {s_dark_pert - s_min:+.3f} ueV")
print(f"linewidth for {lifetime * 1e9:.0f} ns lifetime = {linewidth:.3f} ueV")
print(f"stress error costing the true-zero dot one linewidth = {stress_error:.2f} MPa")
print(f"thermal energy at 4 K = {thermal:.1f} ueV")
print(f"Young modulus used = {young / 1e3:.0f} GPa")
print(f"axial strain at p_star = {100 * p_star / young:.4f} %")
print(f"common shift at p_star = {COMMON * p_star / 1000:.3f} meV")
print("no test failed")
```

It prints:

```
INPUTS
D0 = -24.0 ueV, C0 = 5.0 ueV
a = 0.30 ueV/MPa, b = 0.02 ueV/MPa
common shift slope = -20 ueV/MPa
MINIMUM
slope length sqrt(a^2+4b^2) = 0.3027 ueV/MPa
splitting at zero stress = 26.00 ueV
p_star formula = 74.24 MPa, search = 74.24 MPa
S_min formula = 13.084 ueV, search = 13.084 ueV
S_min = 0.01308 meV
D at p_star = -1.729 ueV
C at p_star = 6.485 ueV
best splitting within +-50 MPa = 15.00 ueV
POLARISATION OF UPPER LEVEL
theta at p=0: 78.69 deg
theta at p_star: 48.80 deg
theta at large tension: 3.80 deg
total turn over the scanned path: 89.99 deg
THREE SPLITTINGS
S at 0, 50, 100 MPa = 26.000, 15.000, 15.232 ueV
recovered p_star = 74.24 MPa, S_min = 13.084 ueV
DOT WITH A TRUE ZERO
required C0 = -1.60 ueV, crossing at 80.00 MPa
SECOND STRESS AXIS
a2 = 0.05 ueV/MPa, b2 = 0.10 ueV/MPa
determinant = 0.0290 (ueV/MPa)^2
p = 91.38 MPa, q = -68.28 MPa
splitting there is below 1e-9 ueV: True
best with a parallel second axis = 13.084 ueV
NEGLECTED EFFECTS (rough inputs)
growth-axis nuclear field 30 mT, g = 0.5
nuclear splitting eps = 0.868 ueV
S_min with nuclear field = 13.113 ueV
floor of the true-zero dot = 0.868 ueV
curvatures D2 = 1e-04, C2 = 1e-04 ueV/MPa^2
S_min change by curvature = +0.915 ueV
first-order estimate = +1.020 ueV
p_star with curvature = 68.62 MPa
dark gap 200 ueV, mixing 5 ueV
S_min change by dark states = +0.240 ueV
perturbative estimate = +0.248 ueV
linewidth for 1 ns lifetime = 0.658 ueV
stress error costing the true-zero dot one linewidth = 2.17 MPa
thermal energy at 4 K = 344.7 ueV
Young modulus used = 120 GPa
axial strain at p_star = 0.0619 %
common shift at p_star = -1.485 meV
no test failed
```
